**Band filling in a periodic shallow-donor model**

The program tests the correction −Σ w f [e(k) − e_c], where w are mesh weights, f occupations, e(k) the occupied band energies and e_c the band minimum. It solves a plane-wave Hartree model for point donors in cells of side L, using rough cubic gallium nitride parameters. For four cell sizes, it asserts that the filling formula agrees with separately calculated total-energy differences to within 0.2%, and with the free-electron result to within 2%. It also asserts the dense-mesh limits, the lattice sums, the second-order donor-level shift and the narrowing of bare donor bands at large separation. Further assertions cover the estimates of nonparabolicity, screened exchange and thermal smearing. In the 216-atom cell, the output shows a filling energy of 0.773 eV and a corrected donor level 2.4 meV below the band edge. The remaining image energy is −0.151 eV, and correcting it only in the charged cell would place the level spuriously 0.154 eV below the edge.

## Check in Python

```python
"""
Result under test: a neutral shallow donor in a small periodic cell has a total
energy raised by the filling energy sum_k w_k f_k [e(k) - e_c], because its
electron occupies sampled conduction states above the band minimum e_c.
Removing it and the image energy leaves an ionised donor plus a band-edge
electron, not a bound donor.

Symbols: L cell side, m band mass / electron mass, eps dielectric constant,
a* = a0 eps/m donor radius, Ha* = Ha m/eps^2 donor energy unit.
The mean-field model has point donors, parabolic electrons and Hartree repulsion.
The donor Hamiltonians use lengths in a*, energies in Ha* and zero average potential.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfc, expit

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
KB_EV = const.k / const.e

# Rough values for cubic gallium nitride
mass, eps, lattice_nm, gap_ev = 0.2, 10.0, 0.45, 3.3
eps_clamped = 5.5
radius_nm = BOHR_NM * eps / mass
unit_ev = HARTREE_EV * mass / eps**2
binding_ev = unit_ev / 2


def lattice_potential(position, eta):
    """Zero-average potential of unit charges on a unit cubic lattice.
    At the origin the potential of the charge located there is left out."""
    position = np.array(position, float)
    at_charge = np.allclose(position, 0)
    value = -np.pi / eta**2
    if at_charge:
        value -= 2 * eta / np.sqrt(np.pi)
    for triple in itertools.product(range(-5, 6), repeat=3):
        vector = np.array(triple, float)
        distance = np.linalg.norm(position - vector)
        if distance > 1e-12:
            value += erfc(eta * distance) / distance
        if any(triple):
            g = 2 * np.pi * vector
            g2 = g @ g
            value += (4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2))
                      * np.cos(g @ position))
    return value


def plane_waves(nmax):
    rng = range(-nmax, nmax + 1)
    return np.array([n for n in itertools.product(rng, repeat=3)
                     if np.dot(n, n) <= nmax**2])


def lowest_state(length, kappa, waves, potential_matrix):
    kinetic = 0.5 * (2*np.pi/length)**2 * np.sum((waves + kappa)**2, axis=1)
    matrix = potential_matrix + np.diag(kinetic)
    energy, vector = eigh(matrix, subset_by_index=[0, 0])
    return energy[0], vector[:, 0]


NMAX = 4
WAVES = plane_waves(NMAX)
GRID = 4 * NMAX + 2
FREQ = np.rint(np.fft.fftfreq(GRID) * GRID)
FX, FY, FZ = np.meshgrid(FREQ, FREQ, FREQ, indexing="ij")
N2 = FX**2 + FY**2 + FZ**2
DIFF = (WAVES[:, None, :] - WAVES[None, :, :]) % GRID
PLACE = WAVES % GRID
GAMMA = np.zeros(3)
SHIFTED = [np.array([1, s, t]) / 4 for s in (-1, 1) for t in (-1, 1)]


def self_consistent_donor(length, kpoints, ion_energy):
    """Return total energy, mean occupied level and Gamma level of one cell."""
    coulomb = np.zeros_like(N2)
    mask = N2 > 0
    coulomb[mask] = 1 / (np.pi * length * N2[mask])
    density = np.zeros_like(N2)
    density[0, 0, 0] = 1
    for iteration in range(80):
        potential = -coulomb * (1 - density)
        matrix = potential[DIFF[..., 0], DIFF[..., 1], DIFF[..., 2]]
        levels, new_density = [], np.zeros_like(density)
        for kappa in kpoints:
            level, vector = lowest_state(length, kappa, WAVES, matrix)
            levels.append(level)
            coefficients = np.zeros((GRID,) * 3)
            coefficients[PLACE[:, 0], PLACE[:, 1], PLACE[:, 2]] = vector
            wave = np.fft.ifftn(coefficients) * GRID**3
            new_density += (np.fft.fftn(abs(wave)**2).real
                            / GRID**3 / len(kpoints))
        change = np.max(abs(new_density - density))
        density = new_density
        if change < 1e-10:
            break
    assert change < 1e-10
    hartree = 0.5 * np.sum(coulomb * density**2)
    gamma_level = lowest_state(length, GAMMA, WAVES, matrix)[0]
    return np.mean(levels) - hartree + ion_energy, np.mean(levels), gamma_level


# Lattice sums: splitting independence and a direct alternating-charge sum
psi_self = lattice_potential((0, 0, 0), 2.0)
psi_far = lattice_potential((.5, .5, .5), 2.0)
assert abs(psi_self - lattice_potential((0, 0, 0), 2.6)) < 1e-9
assert abs(psi_far - lattice_potential((.5, .5, .5), 2.6)) < 1e-9
salt_ewald = 0.5 * (psi_self + 3 * lattice_potential((.5, .5, 0), 2.0)
                    - 3 * lattice_potential((.5, 0, 0), 2.0) - psi_far)
salt_direct, edge = 0.0, 10
for site in itertools.product(range(-edge, edge + 1), repeat=3):
    if any(site):
        weight = 0.5 ** sum(abs(x) == edge for x in site)
        salt_direct += weight * (-1)**(sum(site) % 2) / np.sqrt(np.dot(site, site))
assert abs(salt_ewald - salt_direct) < 1e-3

# Self-consistent total energies in several cells
rows = []
for repeats in (2, 3, 4, 6):
    length_nm = repeats * lattice_nm
    length = length_nm / radius_nm
    ion = psi_self / (2 * length)
    total, mean_level, gamma_level = self_consistent_donor(length, SHIFTED, ion)
    total_gamma, _, _ = self_consistent_donor(length, [GAMMA], ion)
    filling = mean_level - gamma_level
    free_filling = 3 * np.pi**2 / (8 * length**2)
    moved = total - total_gamma
    assert abs(filling / moved - 1) < 2e-3
    assert abs(filling / free_filling - 1) < 2e-2
    corrected_level = total - filling - ion
    assert abs(corrected_level) < 0.5
    rows.append(dict(repeats=repeats, nm=length_nm, total=total, ion=ion,
                     filling=filling, free=free_filling, moved=moved,
                     raw=total - ion, level=corrected_level,
                     gamma=gamma_level))
main = rows[1]
n_sum = sum(1 / np.dot(n, n)**3
            for n in itertools.product(range(-12, 13), repeat=3) if any(n))
second_order = -n_sum / (2 * np.pi**4)
assert abs(main["level"] / second_order - 1) < 0.10

# Mesh dependence by explicit filling of all folded free-electron bands
L_nm = main["nm"]
hbar2_2m = HARTREE_EV * BOHR_NM**2 / (2 * mass)


def mesh_filling(points, equal_occupation=False):
    axis = (np.arange(points) + 0.5) / points - 0.5
    k = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    bands = np.array([np.sum((k + np.array(g))**2, axis=1)
                      for g in itertools.product((-1, 0, 1), repeat=3)])
    if equal_occupation:
        mean = np.min(bands, axis=0).mean()
    else:
        mean = np.sort(bands.ravel())[:points**3 // 2].mean()
    return hbar2_2m * (2 * np.pi / L_nm)**2 * mean


fermi_k = (3 * np.pi**2)**(1/3) / L_nm
fermi_ev = hbar2_2m * fermi_k**2
mesh2, mesh4, mesh30 = [mesh_filling(n) for n in (2, 4, 30)]
equal30 = mesh_filling(30, True)
equal_limit = hbar2_2m * (np.pi / L_nm)**2
assert fermi_k < np.pi / L_nm
assert abs(mesh2 / (main["free"] * unit_ev) - 1) < 1e-8
assert abs(mesh30 / (0.6 * fermi_ev) - 1) < 5e-3
assert abs(equal30 / equal_limit - 1) < 2e-3

# Crossover of bare donor-lattice bands from free to localised.
# The finite plane-wave set makes the ratios at 7 and 10 a* about 0.01 too high.
big_waves = plane_waves(7)
squares = np.sum(big_waves**2, axis=1)
separation2 = squares[:, None] + squares[None, :] - 2 * big_waves @ big_waves.T
crossover = []
for length in (1.0, 4.0, 7.0, 10.0):
    bare = np.zeros(separation2.shape)
    nonzero = separation2 > 0
    bare[nonzero] = -1 / (np.pi * length * separation2[nonzero])
    level_k = lowest_state(length, SHIFTED[-1], big_waves, bare)[0]
    level_0 = lowest_state(length, GAMMA, big_waves, bare)[0]
    crossover.append((length, (level_k - level_0) * 8 * length**2 / (3*np.pi**2)))
ratios = [item[1] for item in crossover]
assert all(a > b for a, b in zip(ratios, ratios[1:]))
assert ratios[0] > 0.97 and 0 < ratios[-1] < 0.15

# Two-band nonparabolicity at the sampled wavevector
coupling = np.sqrt(gap_ev * mesh2)
kane_ev = np.linalg.eigvalsh([[0, coupling], [coupling, -gap_ev]])[-1]
kane_formula = gap_ev / 2 * (np.sqrt(1 + 4 * mesh2 / gap_ev) - 1)
assert abs(kane_ev - kane_formula) < 1e-10

# Screened exchange from the uniform-gas exchange hole


def hole_integrand(x):
    if x < 1e-3:
        return x / 9
    bessel = np.sin(x) / x**2 - np.cos(x) / x
    return bessel**2 / x


hole = quad(hole_integrand, 0, 100, limit=500)[0]
density_nm = 1 / L_nm**3
exchange_ev = (-9 * np.pi * density_nm / fermi_k**2 * hole
               * HARTREE_EV * BOHR_NM / eps)
exchange_formula = -3 * fermi_k / (4*np.pi) * HARTREE_EV * BOHR_NM / eps
assert abs(exchange_ev / exchange_formula - 1) < 1e-3

# Thermal rise at fixed carrier density
thermal = KB_EV * 300
energy = np.linspace(0, fermi_ev + 35 * thermal, 100001)


def occupied_density(mu):
    return trapezoid(np.sqrt(energy) * expit((mu - energy)/thermal), energy)


target = 2 * fermi_ev**1.5 / 3
mu = brentq(lambda x: occupied_density(x) - target, 0.5*fermi_ev, 1.5*fermi_ev)
thermal_mean = trapezoid(energy**1.5 * expit((mu - energy)/thermal), energy) / target
thermal_rise = thermal_mean - 0.6 * fermi_ev
sommerfeld = np.pi**2 * thermal**2 / (4 * fermi_ev)
assert abs(thermal_rise / sommerfeld - 1) < 0.05

image_ev = main["ion"] * unit_ev
far_ev = -psi_far / (L_nm / radius_nm) * unit_ev
filling_ev = main["filling"] * unit_ev
level_ev = main["level"] * unit_ev


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Band mass", mass, "electron masses", 2)
show("Dielectric constant", eps, "", 1)
show("Lattice constant", lattice_nm, "nm", 2)
show("Band gap", gap_ev, "eV", 1)
show("Donor radius a*", radius_nm, "nm", 3)
show("Donor energy unit Ha*", unit_ev * 1000, "meV", 2)
show("Isolated binding energy", binding_ev * 1000, "meV", 2)
show("Main cell side L", L_nm, "nm", 2)
show("Main cell L/a*", L_nm / radius_nm, "", 3)
print(f"Carrier density: {density_nm * 1e21:.3e} cm^-3")
show("Fermi wavevector", fermi_k, "nm^-1", 3)
show("Zone-face wavevector", np.pi / L_nm, "nm^-1", 3)
show("Fermi energy", fermi_ev, "eV")
show("Free filling, 2x2x2 shifted", mesh2, "eV")
show("Free filling, 4x4x4 shifted", mesh4, "eV")
show("Free filling, 30x30x30 shifted", mesh30, "eV")
show("Three fifths of Fermi energy", 0.6 * fermi_ev, "eV")
show("Equal occupation, 30x30x30", equal30, "eV")
show("Equal occupation, dense limit", equal_limit, "eV")
for row in rows:
    print(f"Cell {8*row['repeats']**3} atoms, L={row['nm']:.2f} nm: "
          f"filling {row['filling']*unit_ev:.4f} eV, "
          f"raw level {row['raw']*unit_ev:.4f} eV, "
          f"corrected {row['level']*unit_ev*1000:.2f} meV")
show("Main total energy, uncorrected", main["total"] * unit_ev, "eV")
show("Main total after filling only",
     (main["total"] - main["filling"]) * unit_ev, "eV")
show("Total-energy cost of filling", main["moved"] * unit_ev, "eV", 6)
show("Band-filling formula", filling_ev, "eV", 6)
show("Filling formula minus total cost",
     (main["filling"] - main["moved"]) * unit_ev * 1000, "meV", 4)
show("Gamma level in donor cell", main["gamma"] * unit_ev * 1000, "meV", 3)
show("Lattice sum S6", n_sum, "", 4)
show("Second-order level", second_order * unit_ev * 1000, "meV", 3)
show("Self-potential constant", psi_self, "", 4)
show("Image energy", image_ev, "eV")
show("Level if only charged cell is image-corrected", level_ev + image_ev, "eV")
show("Far-site electron potential, uniform electron density", far_ev, "eV")
show("Filling with far-site reference",
     main["gamma"] * unit_ev + filling_ev - far_ev, "eV")
for length, ratio in crossover:
    side = length * radius_nm
    print(f"Bare donor band, L={length:.0f} a* ({side:.2f} nm, "
          f"{8*(side/lattice_nm)**3:.2e} atoms): rise/free rise {ratio:.4f}")
show("Nonparabolic filling, 2x2x2", kane_ev, "eV")
show("Nonparabolic change", kane_ev - mesh2, "eV")
show("Screened exchange per carrier", exchange_ev, "eV")
show("Thermal filling rise at 300 K", thermal_rise * 1000, "meV", 3)
show("Clamped-ion dielectric constant", eps_clamped, "", 1)
show("Image energy, clamped ions", image_ev * eps / eps_clamped, "eV")
print(f"Solubility factor from filling alone at 1300 K, fixed Fermi level: {np.exp(filling_ev/(KB_EV*1300)):.1f}")
print("finished without a failed check")
```

It prints:

```
Band mass: 0.20 electron masses
Dielectric constant: 10.0
Lattice constant: 0.45 nm
Band gap: 3.3 eV
Donor radius a*: 2.646 nm
Donor energy unit Ha*: 54.42 meV
Isolated binding energy: 27.21 meV
Main cell side L: 1.35 nm
Main cell L/a*: 0.510
Carrier density: 4.064e+20 cm^-3
Fermi wavevector: 2.292 nm^-1
Zone-face wavevector: 2.327 nm^-1
Fermi energy: 1.0004 eV
Free filling, 2x2x2 shifted: 0.7737 eV
Free filling, 4x4x4 shifted: 0.5803 eV
Free filling, 30x30x30 shifted: 0.6003 eV
Three fifths of Fermi energy: 0.6002 eV
Equal occupation, 30x30x30: 1.0305 eV
Equal occupation, dense limit: 1.0316 eV
Cell 64 atoms, L=0.90 nm: filling 1.7402 eV, raw level 1.7378 eV, corrected -2.39 meV
Cell 216 atoms, L=1.35 nm: filling 0.7730 eV, raw level 0.7706 eV, corrected -2.43 meV
Cell 512 atoms, L=1.80 nm: filling 0.4345 eV, raw level 0.4320 eV, corrected -2.47 meV
Cell 1728 atoms, L=2.70 nm: filling 0.1927 eV, raw level 0.1901 eV, corrected -2.54 meV
Main total energy, uncorrected: 0.6193 eV
Main total after filling only: -0.1537 eV
Total-energy cost of filling: 0.773030 eV
Band-filling formula: 0.773034 eV
Filling formula minus total cost: 0.0036 meV
Gamma level in donor cell: -2.372 meV
Lattice sum S6: 8.4006
Second-order level: -2.347 meV
Self-potential constant: -2.8373
Image energy: -0.1513 eV
Level if only charged cell is image-corrected: -0.1537 eV
Far-site electron potential, uniform electron density: 0.0855 eV
Filling with far-site reference: 0.6851 eV
Bare donor band, L=1 a* (2.65 nm, 1.63e+03 atoms): rise/free rise 0.9960
Bare donor band, L=4 a* (10.58 nm, 1.04e+05 atoms): rise/free rise 0.8582
Bare donor band, L=7 a* (18.52 nm, 5.58e+05 atoms): rise/free rise 0.3535
Bare donor band, L=10 a* (26.46 nm, 1.63e+06 atoms): rise/free rise 0.0623
Nonparabolic filling, 2x2x2: 0.6469 eV
Nonparabolic change: -0.1268 eV
Screened exchange per carrier: -0.0788 eV
Thermal filling rise at 300 K: 1.647 meV
Clamped-ion dielectric constant: 5.5
Image energy, clamped ions: -0.2751 eV
Solubility factor from filling alone at 1300 K, fixed Fermi level: 992.8
finished without a failed check
```
